**Shockley-Read-Hall capture and compensation in a model SrTiO₃ epilayer**

The program tests the one-trap rate $U=N_tc_nc_p(np-n_i^2)/[c_n(n+n_1)+c_p(p+p_1)]$. Here $n,p$ are free-carrier densities, $N_t$ is the trap density, $c_n,c_p$ are capture coefficients, and $n_1,p_1$ are the densities that set emission, with $n_1p_1=n_i^2$. It asserts that the rate, the hole-lifetime ratio and the control coefficients agree with a numerical root of the elementary capture-emission balance. Time integration under constant generation tests the neutral steady state and the relation between electron and hole lifetimes. Further assertions cover the trap-energy edges, the 10% injection limit, the surface loss and the depletion width. The output shows low-injection hole lifetimes near 10 ns and 0.125 ns in the lightly and strongly compensated layers, while the electron lifetimes are near 20 ns and 50 ns. The material parameters are rough model inputs, so these lifetimes are not predictions for a particular film.

## Check in Python

```python
"""
Shockley-Read-Hall recombination at one trap level:
  U = Nt*cn*cp*(n*p - ni^2) / (cn*(n+n1) + cp*(p+p1)).
n, p: free electron and hole densities; Nt: trap density;
cn, cp: capture coefficients; n1, p1: emission densities, n1*p1 = ni^2.
In n-type material U approaches cp*Nt*(p-p0) when n1/n,
(cp/cn)*(p+p1)/n and p0*(n-n0)/(n*(p-p0)) are all small.
Densities are in cm^-3 and times in s unless a name says otherwise.
The example uses rough, round parameters for n-type SrTiO3 epilayers.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq


def filled_fraction(n, p, n1, p1, cn, cp):
    return (cn * n + cp * p1) / (cn * (n + n1) + cp * (p + p1))


def srh_rate(n, p, n1, p1, cn, cp, Nt):
    return Nt * cn * cp * (n * p - n1 * p1) / (
        cn * (n + n1) + cp * (p + p1))


def kinetic_rate(n, p, n1, p1, cn, cp, Nt):
    """Find occupancy from the elementary balance, without the SRH formula."""
    def electron_capture(f):
        return cn * (n * (1 - f) - n1 * f)

    def hole_capture(f):
        return cp * (p * f - p1 * (1 - f))

    scale = cn * (n + n1) + cp * (p + p1)
    f = brentq(lambda x: (electron_capture(x) - hole_capture(x)) / scale,
               0.0, 1.0, xtol=1e-15)
    return Nt * electron_capture(f)


# General tests in reduced units with ni = 1
rng = np.random.default_rng(4)
for _ in range(60):
    n1r, n0r = 10 ** rng.uniform(-1.5, 1.5, 2)
    dn, dp = 10 ** rng.uniform(0, 1.5, 2)
    cnr, cpr = 10 ** rng.uniform(-1, 1, 2)
    p1r, p0r = 1 / n1r, 1 / n0r
    nr, pr = n0r + dn, p0r + dp
    args = (nr, pr, n1r, p1r)
    reference = kinetic_rate(*args, cnr, cpr, 1.0)
    assert np.isclose(reference, srh_rate(*args, cnr, cpr, 1.0), rtol=1e-8)
    a = n1r / nr
    b = cpr / cnr * (pr + p1r) / nr
    d = p0r * dn / (nr * dp)
    assert np.isclose(dp * cpr / reference, (1 + a + b) / (1 + d), rtol=1e-8)
    step = 1e-3
    up = kinetic_rate(*args, cnr, cpr * np.exp(step), 1.0)
    down = kinetic_rate(*args, cnr, cpr * np.exp(-step), 1.0)
    hole_control = np.log(up / down) / (2 * step)
    assert abs(hole_control - (1 + a) / (1 + a + b)) < 1e-5
    up = kinetic_rate(*args, cnr * np.exp(step), cpr, 1.0)
    down = kinetic_rate(*args, cnr * np.exp(-step), cpr, 1.0)
    electron_control = np.log(up / down) / (2 * step)
    assert abs(electron_control - b / (1 + a + b)) < 1e-5

# Rough, round input parameters
T = 300.0
kT = const.k * T / const.e
gap, trap_above_valence = 3.2, 1.0
Nc = Nv = 1e20
g = 2.0
cp, cn = 1e-8, 1e-10
k = cp / cn
ND = 1e18
layers = {"light": 1e16, "compensated": 8e17}
n1 = g * Nc * np.exp(-(gap - trap_above_valence) / kT)
p1 = Nv / g * np.exp(-trap_above_valence / kT)
ni2 = Nc * Nv * np.exp(-gap / kT)
assert np.isclose(n1 * p1, ni2, rtol=1e-10)

# Emission densities from equilibrium state weights at several Fermi levels
for fermi in (0.7, 1.3, 2.1, 2.8):
    weight_filled = np.exp((fermi - trap_above_valence) / kT)
    n_eq = Nc * np.exp((fermi - gap) / kT)
    p_eq = Nv * np.exp(-fermi / kT)
    assert np.isclose(n_eq * g / weight_filled, n1, rtol=1e-10)
    assert np.isclose(p_eq * weight_filled / g, p1, rtol=1e-10)


def dark_electrons(Nt):
    return brentq(lambda n: n + Nt * n / (n + n1) - ni2 / n - ND, 1.0, ND)


def free_electrons(p, Nt, electron_coefficient=cn):
    def charge(n):
        f = filled_fraction(n, p, n1, p1, electron_coefficient, cp)
        return n + Nt * f - ND - p
    return brentq(charge, 0.0, ND + p)


def lifetime_ratio(p, Nt, electron_coefficient=cn):
    n = free_electrons(p, Nt, electron_coefficient)
    U = srh_rate(n, p, n1, p1, electron_coefficient, cp, Nt)
    p0 = ni2 / dark_electrons(Nt)
    return (p - p0) * cp * Nt / U


def evolve_to_steady_state(generation, Nt):
    """Integrate free electrons, free holes and empty traps from the dark."""
    density, time = 1e16, 1e-9
    n0 = dark_electrons(Nt)
    empty0 = Nt * n1 / (n0 + n1)
    cns, cps = cn * density * time, cp * density * time
    Gs = generation * time / density
    Nts, n1s, p1s = Nt / density, n1 / density, p1 / density

    def change(_, y):
        n, p, empty = y
        electron = cns * (n * empty - n1s * (Nts - empty))
        hole = cps * (p * (Nts - empty) - p1s * empty)
        return [Gs - electron, Gs - hole, hole - electron]

    start = np.array([n0, ni2 / n0, empty0]) / density
    result = solve_ivp(change, (0, 1e5), start, method="Radau",
                       rtol=1e-8, atol=1e-11)
    assert result.success
    return result.y[:, -1] * density


for Nt in layers.values():
    n0 = dark_electrons(Nt)
    assert np.isclose(n0, ND - Nt, rtol=1e-8)
    for p in (1e14, 3e15):
        n = free_electrons(p, Nt)
        U = srh_rate(n, p, n1, p1, cn, cp, Nt)
        n_time, p_time, empty_time = evolve_to_steady_state(U, Nt)
        assert np.isclose(n_time, n, rtol=1e-5)
        assert np.isclose(p_time, p, rtol=1e-5)
        assert np.isclose((n_time - n0) / U,
                          p_time / U + 1 / (cn * n_time), rtol=1e-4)

# Each energy edge doubles the low-injection hole lifetime at fixed n0
energy_windows = {}
for name, Nt in layers.items():
    n0 = dark_electrons(Nt)
    below_conduction = kT * np.log(g * Nc / n0)
    above_valence = kT * np.log(k * Nv / (g * n0))
    energy_windows[name] = (above_valence, below_conduction)
    for level in (above_valence, gap - below_conduction):
        edge_n1 = g * Nc * np.exp(-(gap - level) / kT)
        edge_p1 = Nv / g * np.exp(-level / kT)
        p_probe = 1e11
        U = kinetic_rate(n0, p_probe, edge_n1, edge_p1, cn, cp, Nt)
        assert np.isclose(p_probe * cp * Nt / U, 2, rtol=1e-3)

# Injection at which the hole lifetime exceeds its limit by ten per cent
theta = 0.1
injection_limits = {}
for name, Nt in layers.items():
    n0 = dark_electrons(Nt)
    log_p = brentq(lambda x: lifetime_ratio(10 ** x, Nt) - 1 - theta, 11, 18)
    p_limit = 10 ** log_p
    n_limit = (n0 + Nt * theta / (1 + theta)) / (1 - theta / k)
    assert np.isclose(p_limit, theta * n_limit / k, rtol=1e-6)
    injection_limits[name] = p_limit

# Low injection alone: unequal capture against equal capture
p_tenth = 0.1 * dark_electrons(layers["light"])
ratio_unequal = lifetime_ratio(p_tenth, layers["light"])
ratio_equal = lifetime_ratio(p_tenth, layers["light"], cp)
assert ratio_unequal > 5 and ratio_equal < 1.15

# Neglected effects: rough coefficients and layer dimensions
thickness_nm = 1000.0
surface_velocity = 1e3
hole_mobility = 1.0
radiative_B, auger_C = 1e-11, 1e-30
permittivity, surface_barrier = 300.0, 0.5
diffusion = hole_mobility * kT
half_cm = thickness_nm * 1e-7 / 2


def surface_loss(tau):
    length = np.sqrt(diffusion * tau)
    return surface_velocity * length / half_cm / (
        diffusion / length + surface_velocity / np.tanh(half_cm / length))


def surface_loss_numerical(tau, cells=2000):
    """Finite volumes from the symmetry plane to one recombining face."""
    dx = half_cm / cells
    link = diffusion / dx ** 2
    bands = np.zeros((3, cells))
    bands[0, 1:] = -link
    bands[2, :-1] = -link
    bands[1] = 2 * link + 1 / tau
    bands[1, 0] -= link
    face = 1 / (1 / surface_velocity + dx / (2 * diffusion))
    bands[1, -1] += face / dx - link
    holes = solve_banded((1, 1), bands, np.full(cells, 1 / tau))
    return 1 - holes.mean()


def depletion_width_nm(n0):
    return 1e9 * np.sqrt(2 * permittivity * const.epsilon_0 * surface_barrier
                         / (const.e * n0 * 1e6))


def boltzmann_error(n):
    eta = np.log(n / Nc)
    integral = quad(lambda s: 2 * s * s / (1 + np.exp(s * s - eta)), 0, 8)[0]
    return 1 - 2 / np.sqrt(np.pi) * integral / np.exp(eta)


for Nt in layers.values():
    tau = 1 / (cp * Nt)
    assert np.isclose(surface_loss(tau), surface_loss_numerical(tau), rtol=2e-3)
    n0 = dark_electrons(Nt)
    width_m = depletion_width_nm(n0) * 1e-9
    field_slope = const.e * n0 * 1e6 / (permittivity * const.epsilon_0)
    potential = quad(lambda x: field_slope * x, 0, width_m)[0]
    assert np.isclose(potential, surface_barrier, rtol=1e-8)

coulomb_radius_nm = 1e9 * const.e / (
    4 * np.pi * permittivity * const.epsilon_0 * kT)

print("Rough SrTiO3 epilayer model")
print(f"temperature {T:.0f} K; kT {kT:.5f} eV; gap {gap:.1f} eV")
print(f"trap above valence band {trap_above_valence:.1f} eV; g {g:.0f}")
print(f"Nc = Nv {Nc:.1e} cm^-3; net donors ND {ND:.1e} cm^-3")
print(f"cn {cn:.1e} cm^3/s; cp {cp:.1e} cm^3/s; k {k:.0f}")
print(f"n1 {n1:.2e} cm^-3; p1 {p1:.2e} cm^-3; ni {np.sqrt(ni2):.2e} cm^-3")
for name, Nt in layers.items():
    n0 = dark_electrons(Nt)
    tau = 1 / (cp * Nt)
    low, high = energy_windows[name]
    limit = injection_limits[name]
    n_at_limit = free_electrons(limit, Nt)
    G_limit = srh_rate(n_at_limit, limit, n1, p1, cn, cp, Nt)
    print(f"LAYER {name}: Nt {Nt:.1e} cm^-3; n0 {n0:.2e} cm^-3")
    print(f"  tau_p0 {tau*1e9:.3f} ns; 1/(cn n0) {1e9/(cn*n0):.2f} ns")
    print(f"  low-injection trapped/free holes {k*Nt/n0:.2f}")
    print(f"  energy edges: Ev + {low:.3f} eV, Ec - {high:.3f} eV")
    print(f"  10% limit: p {limit:.2e} cm^-3, n {n_at_limit:.2e} cm^-3")
    print(f"  generation at 10% limit {G_limit:.2e} cm^-3 s^-1")
    print("  p(cm^-3) n(cm^-3) filled tau_p/tau_p0 C_p tau_p(ns) tau_n(ns)")
    for p in (1e13, 1e14, 1e15, 1e16):
        n = free_electrons(p, Nt)
        f = filled_fraction(n, p, n1, p1, cn, cp)
        U = srh_rate(n, p, n1, p1, cn, cp, Nt)
        ratio = lifetime_ratio(p, Nt)
        control = cn * (n + n1) / (cn * (n + n1) + cp * (p + p1))
        print(f"  {p:.0e} {n:.3e} {f:.4f} {ratio:.4f} {control:.4f} "
              f"{ratio*tau*1e9:.3f} {(n-n0)/U*1e9:.2f}")
print(f"light layer at p = 0.1 n0 = {p_tenth:.2e} cm^-3:")
print(f"  tau_p/tau_p0: k={k:.0f} gives {ratio_unequal:.2f}; "
      f"k=1 gives {ratio_equal:.3f}")
print("Neglected effects, rough inputs")
print(f"thickness {thickness_nm:.0f} nm; S {surface_velocity:.0f} cm/s")
print(f"hole mobility {hole_mobility:.1f} cm2/Vs; D {diffusion:.4f} cm2/s")
print(f"B {radiative_B:.0e} cm^3/s; C {auger_C:.0e} cm^6/s")
print(f"relative permittivity {permittivity:.0f}; "
      f"surface barrier {surface_barrier:.1f} V")
for name, Nt in layers.items():
    n0 = dark_electrons(Nt)
    tau = 1 / (cp * Nt)
    print(f"{name}: hole diffusion length {np.sqrt(diffusion*tau)*1e7:.1f} nm; "
          f"surface loss {100*surface_loss(tau):.2f} %")
    print(f"  radiative/SRH {100*radiative_B*n0*tau:.3f} %; "
          f"Auger/SRH {100*auger_C*n0**2*tau:.4f} %")
    print(f"  depletion width {depletion_width_nm(n0):.0f} nm; "
          f"Boltzmann density error {100*boltzmann_error(n0):.3f} %")
print(f"Coulomb capture radius {coulomb_radius_nm:.3f} nm")
print("tests ok")
```

It prints:

```
Rough SrTiO3 epilayer model
temperature 300 K; kT 0.02585 eV; gap 3.2 eV
trap above valence band 1.0 eV; g 2
Nc = Nv 1.0e+20 cm^-3; net donors ND 1.0e+18 cm^-3
cn 1.0e-10 cm^3/s; cp 1.0e-08 cm^3/s; k 100
n1 2.20e-17 cm^-3; p1 7.94e+02 cm^-3; ni 1.32e-07 cm^-3
LAYER light: Nt 1.0e+16 cm^-3; n0 9.90e+17 cm^-3
  tau_p0 10.000 ns; 1/(cn n0) 10.10 ns
  low-injection trapped/free holes 1.01
  energy edges: Ev + 0.220 eV, Ec - 0.137 eV
  10% limit: p 9.92e+14 cm^-3, n 9.92e+17 cm^-3
  generation at 10% limit 9.02e+22 cm^-3 s^-1
  p(cm^-3) n(cm^-3) filled tau_p/tau_p0 C_p tau_p(ns) tau_n(ns)
  1e+13 9.900e+17 0.9990 1.0010 0.9990 10.010 20.11
  1e+14 9.902e+17 0.9900 1.0101 0.9900 10.101 20.20
  1e+15 9.919e+17 0.9084 1.1008 0.9084 11.008 21.09
  1e+16 1.005e+18 0.5012 1.9950 0.5012 19.950 29.90
LAYER compensated: Nt 8.0e+17 cm^-3; n0 2.00e+17 cm^-3
  tau_p0 0.125 ns; 1/(cn n0) 50.00 ns
  low-injection trapped/free holes 400.00
  energy edges: Ev + 0.262 eV, Ec - 0.179 eV
  10% limit: p 2.73e+14 cm^-3, n 2.73e+17 cm^-3
  generation at 10% limit 1.99e+24 cm^-3 s^-1
  p(cm^-3) n(cm^-3) filled tau_p/tau_p0 C_p tau_p(ns) tau_n(ns)
  1e+13 2.039e+17 0.9951 1.0049 0.9951 0.126 49.17
  1e+14 2.330e+17 0.9589 1.0429 0.9589 0.130 43.05
  1e+15 3.709e+17 0.7876 1.2696 0.7876 0.159 27.12
  1e+16 6.848e+17 0.4065 2.4602 0.4065 0.308 14.91
light layer at p = 0.1 n0 = 9.90e+16 cm^-3:
  tau_p/tau_p0: k=100 gives 10.02; k=1 gives 1.091
Neglected effects, rough inputs
thickness 1000 nm; S 1000 cm/s
hole mobility 1.0 cm2/Vs; D 0.0259 cm2/s
B 1e-11 cm^3/s; C 1e-30 cm^6/s
relative permittivity 300; surface barrier 0.5 V
light: hole diffusion length 160.8 nm; surface loss 12.31 %
  radiative/SRH 9.900 %; Auger/SRH 0.9801 %
  depletion width 129 nm; Boltzmann density error 0.348 %
compensated: hole diffusion length 18.0 nm; surface loss 0.23 %
  radiative/SRH 0.025 %; Auger/SRH 0.0005 %
  depletion width 288 nm; Boltzmann density error 0.071 %
Coulomb capture radius 0.186 nm
tests ok
```
